\section*{The Spin-Only Magnetic Moment of Octahedral Nickel Two-Plus}

\section*{Problem}

In nickel oxide each Ni$^{2+}$ ion sits at the centre of six oxygen ions. Consider one such ion, isolated from other magnetic ions, in a regular octahedral site and in its high-spin state. Find its total spin $S$ and its spin-only magnetic moment in Bohr magnetons $\mu_B$. The moment meant is the effective moment $\mu$, defined through the Curie law: in a weak field $B$ at temperature $T$ the mean moment along the field is $\mu^2B/(3kT)$. ``Spin-only'' means that orbital motion is left out and that the electron $g$ factor is set to $g=2$.

\section*{A tempting solution}

Ni$^{2+}$ has eight $3d$ electrons. In an octahedral site six of them fill the three lower orbitals and two remain unpaired in the two upper ones. The unpaired spins are parallel, so $S=\tfrac12+\tfrac12=1$. Each unpaired electron contributes $g\mu_B\cdot\tfrac12=\mu_B$, and two of them give
\[
\mu = gS\mu_B = 2\mu_B \qquad\text{(wrong)} .
\]

\section*{Where the fault lies}

The spin is right, although the parallel alignment was asserted without a reason. The last line is wrong. The number $gS\mu_B$ is the largest component of the moment along the field, reached when the ion is in its lowest Zeeman state. The Curie law describes the opposite situation, in which thermal energy is much larger than the Zeeman energy and all three spin states are almost equally occupied. What counts there is the mean square of the moment, and this includes the components perpendicular to the field. The right solution must establish the spin and then work out the thermal average.

\section*{The spin}

\subsection*{Splitting of the $d$ orbitals}

A nickel atom is $3d^84s^2$. The $4s$ electrons leave first, so Ni$^{2+}$ is $3d^8$. Represent the ligands by six charges $-Ze$ at distance $a$ on the axes, and let $(x,y,z)$ be the unit vector towards a $d$ electron at radius $r<a$. Expand the repulsion in Legendre polynomials. Odd orders cancel between opposite ligands. The second order vanishes because $x^2+y^2+z^2=1$. A product of two $d$ functions contains no order above four, so the splitting comes from
\begin{align*}
V_4&=\frac{Ze^2}{4\pi\varepsilon_0}\frac{r^4}{a^5}\,2\,[P_4(x)+P_4(y)+P_4(z)]\\
&=\frac{Ze^2}{4\pi\varepsilon_0}\frac{r^4}{a^5}\,\frac{35}{4}\left(q-\frac35\right),\qquad q=x^4+y^4+z^4,
\end{align*}
where $P_4(x)=(35x^4-30x^2+3)/8$ was used.

Since $q$ is even in $x$, $y$ and $z$ separately, it cannot mix $xy$, $yz$ and $zx$ with each other or with the two remaining orbitals, which are even in all three. The mean of $q$ is needed in each orbital. Averages over the sphere follow from Gaussian integrals:
\[
\langle x^{2i}y^{2j}z^{2k}\rangle=\frac{(2i-1)!!\,(2j-1)!!\,(2k-1)!!}{(2i+2j+2k+1)!!}.
\]
The normalized densities, relative to a uniform one, are $15x^2y^2$ for $xy$ and $\tfrac{15}{4}(x^2-y^2)^2$ for $x^2-y^2$. With $9!!=945$,
\begin{align*}
\langle q\rangle_{xy}&=15\,\frac{15+15+3}{945}=\frac{11}{21},\\
\langle q\rangle_{x^2-y^2}&=\frac{15}{4}\,\frac{123+123-2\cdot33}{945}=\frac{15}{21}.
\end{align*}
Here $123=105+9+9$ comes from $x^4q$, and $33$ from $x^2y^2q$. The difference $4/21$, multiplied by $35/4$, gives
\[
\Delta=\frac53\,\frac{Ze^2}{4\pi\varepsilon_0}\frac{\langle r^4\rangle}{a^5}>0 .
\]

Exchanging axes turns $xy$ into $yz$ and $zx$, so these three $t_{2g}$ orbitals share the lower energy. The functions $x^2-y^2$, $y^2-z^2$ and $z^2-x^2$ also share one energy. They lie at $120^\circ$ to each other in a two-dimensional function space, which forces every function in that space to have the same energy. This space is the upper pair $e_g$, spanned by $x^2-y^2$ and $3z^2-r^2$ (written $z^2$ for short). In a real oxide covalent bonding changes the size of $\Delta$, which is treated below as a parameter.

\subsection*{Filling, and why ``high-spin'' is redundant}

If $\Delta$ dominates, six electrons fill $t_{2g}$ and two enter $e_g$. If repulsion dominates, the spin is made as large as possible: five electrons go in with spin up, one per orbital, and the other three go in with spin down, in $t_{2g}$. Both routes end at $t_{2g}^6e_g^2$.

A diagonalization of all 45 states of eight $d$ electrons, with Coulomb repulsion and the octahedral field, tests this without assuming a filling diagram. It gives $S=1$ at $\Delta=0.10$, $1.05$ and $4.00$ eV with the repulsion held fixed, and finds 2.000 electrons in $e_g$ at $1.05$ eV. Six $d$ electrons with the same repulsion behave differently: $S=2$ at $1.00$ eV and $S=0$ at $4.00$ eV. The label ``high-spin'' separates two cases for $d^6$, but not for regular octahedral $d^8$.

\subsection*{Why the two upper spins are parallel}

Let $a$ and $b$ now denote the two real $e_g$ orbitals. Define the direct integral $W$ between the densities $a^2$ and $b^2$, and the exchange integral
\[
K=\frac{e^2}{4\pi\varepsilon_0}\iint\frac{a(1)b(1)\,a(2)b(2)}{r_{12}}\,d^3r_1\,d^3r_2 .
\]
$K$ is positive, since it is twice the electrostatic self-energy of the charge distribution $e\,ab$. The filled $t_{2g}$ shell has cubic symmetry and shifts $a$ and $b$ equally, so it drops out of the comparison.

The spin triplet has the spatial function $(ab-ba)/\sqrt2$, and one singlet has $(ab+ba)/\sqrt2$. The cross terms contribute $\mp K$:
\[
E_{\rm triplet}=W-K,\qquad E_{\rm singlet}=W+K .
\]
Two more singlets come from $aa$ and $bb$. Rotations by $0^\circ$, $120^\circ$ and $240^\circ$ about the cube diagonal leave $aa+bb$ unchanged and turn $aa-bb$ into three functions whose sum is zero, so the repulsion does not couple $aa+bb$ to $aa-bb$. This means that $aa$ and $bb$ have the same energy $U$. They are coupled by $K$, so $(aa\mp bb)/\sqrt2$ have energies $U\mp K$. A $120^\circ$ rotation about the cube diagonal mixes $(aa-bb)/\sqrt2$ with $(ab+ba)/\sqrt2$, so these two are degenerate. Hence $U-K=W+K$, or $U=W+2K$, and the last singlet lies at $U+K=W+3K$. The triplet is lowest, by $2K$.

In terms of the Racah repulsion parameters $B_R$ and $C_R$ the integral is $K=4B_R+C_R$. The rough values $B_R=0.11$ eV and $C_R=0.45$ eV give $K=0.89$ eV, which direct summation of the Coulomb integrals confirms, and a gap of $1.78$ eV. At $\Delta=1.05$ eV the full diagonalization gives $1.72$ eV. The triplet stays purely $e_g^2$, so the reduction comes from the singlet, which mixes with other configurations.

For two up spins the flip terms in $\mathbf S_1\cdot\mathbf S_2$ vanish and $S_{1z}S_{2z}=\tfrac14$ remains. Therefore, in units of $\hbar^2$,
\[
\mathbf S^2=\mathbf S_1^2+\mathbf S_2^2+2\,\mathbf S_1\cdot\mathbf S_2=\frac34+\frac34+\frac24=2=S(S+1),\qquad S=1 .
\]

\subsection*{When the octahedron is not regular}

Suppose a distortion separates the $e_g$ orbitals by $\delta$ about a fixed mean. The states $aa$ and $bb$ move to $U\pm\delta$, still coupled by $K$, and the lower combination has energy $W+2K-\sqrt{\delta^2+K^2}$. It falls below the triplet when
\[
\sqrt{\delta^2+K^2}>3K,\qquad\text{that is}\qquad \delta>\sqrt8\,K=2.52\ \text{eV}.
\]
This limit holds for $\Delta$ much larger than the repulsion. Square-planar Ni$^{2+}$, with its large separation of these orbitals, can in this way have $S=0$ and no spin moment.

\section*{The moment}

The moment along the field is $-g\mu_BS_z$, so the three states $m=-1,0,1$ have energies $g\mu_BBm$. With $\xi=g\mu_BB/(kT)$ the Boltzmann average is
\begin{align*}
\langle\mu_z\rangle&=\frac{\sum_m(-g\mu_Bm)\,e^{-\xi m}}{\sum_m e^{-\xi m}}
=g\mu_B\,\frac{e^{\xi}-e^{-\xi}}{1+e^{\xi}+e^{-\xi}}\\
&=g\mu_B\,\frac{2\sinh\xi}{1+2\cosh\xi}.
\end{align*}
For $\xi\gg1$ this tends to $g\mu_B=2\mu_B$, the answer of the tempting solution. For $\xi\ll1$ the numerator is $2\xi$ and the denominator is 3:
\[
\langle\mu_z\rangle\simeq\frac{2}{3}\,g\mu_B\,\xi=\frac{2g^2\mu_B^2B}{3kT}.
\]
Comparison with $\mu^2B/(3kT)$ gives $\mu^2=2g^2\mu_B^2$. The factor 2 is $S(S+1)$: for any spin the weak-field average contains $\sum_mm^2/(2S+1)=S(S+1)/3$. Hence
\[
\boxed{\;\mu=g\sqrt{S(S+1)}\,\mu_B=2\sqrt2\,\mu_B\approx2.83\,\mu_B\;}
\]
or $2.62\times10^{-23}$ J/T. For $n$ parallel unpaired electrons $S=n/2$, and $4\cdot\frac n2\left(\frac n2+1\right)=n(n+2)$, so $\mu=\sqrt{n(n+2)}\,\mu_B$. Here $n=2$ gives $\sqrt8\,\mu_B$ again.

The definition of $\mu$ is that of a classical moment of fixed length. If it makes an angle $\theta$ with the field, its weak-field average is $\langle\mu\cos\theta\,(1+\mu B\cos\theta/kT)\rangle=\mu^2B/(3kT)$. The effective moment is thus a length, while $2\mu_B$ is a greatest projection. Even in the state $m=1$ the perpendicular spin components have $\langle S_x^2+S_y^2\rangle=2-1=1$, which the tempting solution drops.

\subsection*{Numbers at 300 K and 1 T}

Here $\xi=4.478\times10^{-3}$, and the mean moment is
\[
\langle\mu_z\rangle=\tfrac23\cdot2\cdot4.478\times10^{-3}\,\mu_B=5.97\times10^{-3}\,\mu_B ,
\]
about 0.3\% of the full alignment value. The next term of the expansion lowers it by the fraction $\xi^2/6$, or $3.3\times10^{-4}$\%, so the Curie law applies well. The molar susceptibility is $3.335\times10^{-3}$ cm$^3$/mol in cgs units, and its product with temperature is $1.00$ cm$^3$\,K/mol. Since the susceptibility goes as $\mu^2$, the value $2\mu_B$ would have predicted half of this.

\section*{What ``spin-only'' leaves out}

\subsection*{The orbital moment}

Hund's rules for a free Ni$^{2+}$ ion give $S=1$, $L=3$, $J=4$, with
\[
g_J=1+\frac{20+2-12}{40}=\frac54,\qquad \mu=\frac54\sqrt{20}\,\mu_B=5.59\,\mu_B .
\]
This does not apply in the octahedral site. The ground level there has a single orbital state, built from real orbitals. The operator $L_z=-i\,\partial/\partial\phi$ (in units of $\hbar$) is imaginary, so its mean in a real state is both imaginary and, being an observable, real. It is therefore zero, and the same holds for $L_x$ and $L_y$.

The quenching is not complete once excited states are admitted. Because $L_z\cos2\phi=2i\sin2\phi$, the matrix element of $L_z$ between $x^2-y^2$ and $xy$ has magnitude 2. In the state with both $e_g$ spins up, $L_z$ can lift a spin-down electron from $xy$ into $x^2-y^2$. The diagonalization places this excited level at the energy $\Delta$. Two second-order effects follow.

First, spin-orbit coupling $\zeta\,\mathbf l\cdot\mathbf s$ acts on that electron as $-\tfrac12\zeta l_z$. Its cross term with the field energy $\mu_BBl_z$ is
\[
-\frac{2\,(-\tfrac12\zeta)(\mu_BB)\,2^2}{\Delta}=\frac{4\zeta}{\Delta}\,\mu_BB,
\qquad\text{so}\qquad g\simeq g_e+\frac{4\zeta}{\Delta},
\]
with $g_e=2.0023$ for the free electron. Second, the field alone lowers the energy by $4\mu_B^2B^2/\Delta$. Minus the derivative with respect to $B$ is an induced moment $8\mu_B^2B/\Delta$, which does not depend on temperature. It is therefore not a Curie term, but if $\mu^2$ is read from $3kT\langle\mu_z\rangle/B$ at one temperature it adds $24kT/\Delta$ to $(\mu/\mu_B)^2$.

With a rough effective $\zeta=0.06$ eV and $\Delta=1.05$ eV, the first-order result is $g=2.0023+0.2286=2.231$, and diagonalization gives $2.219$. The moment becomes $2.219\sqrt2\,\mu_B=3.14\,\mu_B$. The induced part adds $24(0.02585)/1.05=0.59$ to its square, and the full thermal calculation gives an apparent moment of $3.23\,\mu_B$ at 300 K, which is 14\% above the spin-only value. This apparent moment changes with temperature ($3.16\,\mu_B$ at 77 K, $3.32\,\mu_B$ at 600 K). The moment in the strict Curie sense, taken from the $1/T$ part of the susceptibility, is $3.14\,\mu_B$, or 11\% above the spin-only value.

\subsection*{Real oxides}

The parameters above are rough typical values for Ni$^{2+}$ diluted in MgO, where the nickel ions are nearly isolated. Measured moments of octahedral Ni$^{2+}$ are roughly $3\,\mu_B$, somewhat above the spin-only value, which is the direction of the correction just found. The model omits explicit oxygen orbitals and vibrations, so $3.23\,\mu_B$ is an estimate. Covalency also reduces $l_z$ in the field term; a reduction factor of 0.8 to 0.9, with its product with $\zeta$ held at $0.06$ eV, lowers the value by $0.02$ to $0.04\,\mu_B$.

The assumption that fails in NiO itself is isolation. Neighbours joined by a straight Ni--O--Ni bridge have an energy $J_{\rm ex}\,\mathbf S_1\cdot\mathbf S_2$ with $J_{\rm ex}$ roughly 20 meV, which favours antiparallel spins. The weaker coupling to the twelve nearest cation sites is left out here. If 1\% of the cation sites hold nickel at random, a fraction $1-0.99^6=5.9\%$ of the ions has a nickel ion on at least one of its six bridged sites. An ion in such a pair shows an apparent spin-only moment of $1.99\,\mu_B$ at 300 K. Treating all these ions as members of isolated pairs gives
\[
\sqrt{0.941\,(8)+0.059\,(1.994)^2}\;\mu_B=2.79\,\mu_B ,
\]
a change of about $-1.5\%$. A coupling of $1.4$ meV to the twelve nearest sites would move this to $-1.3\%$ if it favours parallel spins or $-1.7\%$ if it favours antiparallel spins.

In pure NiO all six bridged sites are occupied. In mean-field theory six neighbour spins of mean size $s$ together act on each ion with $\xi=6J_{\rm ex}s/(kT)$, and the weak-field result $s=2\xi/3$ sustains itself below $kT_N=4J_{\rm ex}$, or roughly 900 K. Mean-field theory omits spin fluctuations and overestimates this temperature: the random-phase approximation with the same $J_{\rm ex}$ gives about 610 K, and the real value is roughly 520 K. Either way NiO is antiferromagnetically ordered at room temperature, and $2.83\,\mu_B$ cannot be read from its susceptibility there by the Curie law. The computed values are collected in the numerical output.

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough typical values, dilute Ni2+ in MgO)
octahedral splitting Delta = 1.05 eV
Racah B = 0.11 eV, Racah C = 0.45 eV
effective spin-orbit constant zeta = 0.06 eV
temperature = 300 K, field = 1.0 T
pair exchange J = 20 meV
Ni fraction of cation sites = 0.01
GROUND STATE
number of d8 states = 45
point-charge splitting at r/a = 0.4: 0.04267 Ze^2/(4 pi eps0 a)
d8 ground spin at Delta = 0.10 eV: S = 1.000
d8 ground spin at Delta = 1.05 eV: S = 1.000
d8 ground spin at Delta = 4.00 eV: S = 1.000
d6 ground spin at Delta = 1.00 eV: S = 2.000
d6 ground spin at Delta = 4.00 eV: S = 0.000
eg electrons in d8 ground level = 2.000
exchange integral K = 0.890 eV
triplet-singlet gap, strong-field limit = 1.78 eV
triplet-singlet gap, example = 1.72 eV
eg splitting that makes S = 0, strong field = 2.52 eV
MOMENT
S(S+1) = 2.000
spin-only moment, g = 2: 2.8284 mu_B
same in SI: 2.623e-23 J/T
spin-only moment, free-electron g = 2.0023: 2.8317 mu_B
largest moment along the field = 2.000 mu_B
x = g mu_B B/kT = 4.478e-03
mean moment along the field = 5.971e-03 mu_B
moment recovered from Curie slope = 2.8284 mu_B
molar susceptibility (cgs) = 3.335e-03 cm3/mol
chi T (cgs) = 1.0004 cm3 K/mol
free-ion J = 4 moment = 5.590 mu_B
NEGLECTED EFFECTS
thermal energy kT = 25.85 meV
g with spin-orbit, first order = 2.231
g with spin-orbit, diagonalized = 2.219
moment from that g = 3.138 mu_B
induced orbital part 24kT/Delta = 0.591 mu_B^2
moment with induced part, no spin-orbit = 2.934 mu_B
moment with both effects = 3.230 mu_B
rise over spin-only value = 14.2 %
loss by field saturation = 3.3e-04 %
Ni ions with a bridged Ni neighbour = 5.9 %
apparent moment per ion in a pair = 1.994 mu_B
spin-only average with pairs = 2.786 mu_B
change by pairs = -1.5 %
mean-field ordering temperature of NiO = 928 K
\end{verbatim}
